**Equilibrium threshold for silicon deposition from Si–Cl–H gas**

At fixed temperature $T$, pressure $P$ and atom ratio $q=\mathrm{Cl/H}$, a feed of ratio $r_f=\mathrm{Si/Cl}$ leaves a net silicon deposit at full equilibrium if and only if $r_f>r_{\rm eq}$, the ratio of gas equilibrated with solid silicon. The deposited fraction of the fed silicon is $1-r_{\rm eq}/r_f$, and a negative value means etching. The program asserts that $r_{\rm eq}$ from the equilibrium equations agrees with direct Gibbs-energy minimization in three sets of conditions. It also asserts that the silicon activity rises with Si/Cl on the sampled points and crosses one at $r_{\rm eq}$, and that the deposits of four feeds match the formula. With rough thermochemical data at 1400 K, 760 Torr and $q=0.05$, the output gives $r_{\rm eq}=0.187$, with an uncertainty of about 0.06 from enthalpy errors of 5 kJ/mol alone; errors in the entropies would add to it. SiCl$_4$, SiHCl$_3$ and SiH$_2$Cl$_2$ then deposit 25%, 44% and 63% of their silicon, while SiCl$_4$ + 4HCl etches. A further assertion shows that 30 mol% SiCl$_4$ in H$_2$ etches at full equilibrium but deposits if SiCl$_4$ is the one silicon gas allowed.

## Numerical verification

```python
"""Silicon deposition threshold of chlorosilane-hydrogen gas.

Result under test: at fixed temperature T, pressure P and atom ratio Cl/H,
a feed brought to full equilibrium leaves a net silicon deposit exactly when
its atom ratio r_feed = Si/Cl exceeds r_eq, the ratio of gas in equilibrium
with solid silicon. The deposited fraction of the fed Si is 1 - r_eq/r_feed.

Symbols: g = standard formation Gibbs energy / RT (solid Si, H2, Cl2 are zero),
n = moles of each gas, q = Cl/H, a_Si = silicon activity (solid = 1).
Thermochemical inputs are rough high-temperature values, rounded to 5 units.
The independent road is direct minimization of the Gibbs energy.
"""
import numpy as np
from scipy.constants import R, torr, bar
from scipy.optimize import brentq, linprog
from scipy.special import logsumexp

# name: (Si atoms, Cl atoms, H atoms, enthalpy kJ/mol, entropy J/(mol K))
MAIN = {
    "H2": (0, 0, 2, 0, 0),
    "Cl2": (0, 2, 0, 0, 0),
    "HCl": (0, 1, 1, -95, 5),
    "SiCl4": (1, 4, 0, -660, -130),
    "SiHCl3": (1, 3, 1, -500, -110),
    "SiH2Cl2": (1, 2, 2, -325, -95),
    "SiH3Cl": (1, 1, 3, -150, -90),
    "SiH4": (1, 0, 4, 25, -95),
    "SiCl2": (1, 2, 0, -170, 35),
}
MINOR = {
    "H": (0, 0, 1, 225, 60),
    "Cl": (0, 1, 0, 125, 60),
    "SiCl": (1, 1, 0, 160, 105),
    "SiCl3": (1, 3, 0, -320, -35),
    "Si": (1, 0, 0, 445, 145),
}


def unpack(table, T):
    data = np.array(list(table.values()), dtype=float)
    atoms = data[:, :3].T
    g = (1000 * data[:, 3] - T * data[:, 4]) / (R * T)
    return atoms, g


def contact_gas(T, P, q, table=MAIN, weight=None):
    """Partial pressures (bar) over solid Si, and the ratio Si/Cl.
    Optional weights replace plain atom sums by diffusion-weighted sums."""
    (si, cl, hy), g = unpack(table, T)
    w = np.ones(len(g)) if weight is None else weight
    log_pressure = np.log(P * torr / bar)

    def pressures(log_t):
        def excess(log_u):
            return logsumexp(-g + cl * log_t + (cl + hy) * log_u) - log_pressure
        log_u = brentq(excess, -80, 80, xtol=1e-13)
        return np.exp(-g + cl * log_t + (cl + hy) * log_u)

    def mismatch(log_t):
        p = pressures(log_t)
        return np.log((w * cl) @ p / ((w * hy) @ p)) - np.log(q)

    p = pressures(brentq(mismatch, -40, 20, xtol=1e-12))
    return p, (w * si) @ p / ((w * cl) @ p)


def minimize_gibbs(T, P, elements, table=MAIN, solid=False):
    """Minimize G/RT of the gas at fixed Si, Cl, H amounts. With solid=True
    the gas exchanges Si freely with solid silicon, whose g is zero."""
    atoms, g = unpack(table, T)
    first = 1 if solid else 0
    A, b = atoms[first:], np.array(elements, dtype=float)[first:]
    g = g + np.log(P * torr / bar)
    m, k = len(g), len(b)
    # Start from the composition whose smallest amount is as large as possible.
    start = linprog(np.r_[np.zeros(m), -1],
                    A_ub=np.c_[-np.eye(m), np.ones(m)], b_ub=np.zeros(m),
                    A_eq=np.c_[A, np.zeros(k)], b_eq=b, method="highs")
    assert start.success and start.x[-1] > 0
    n = start.x[:m]

    def energy(x):
        return x @ (g + np.log(x / x.sum()))

    for _ in range(600):
        mu = g + np.log(n / n.sum())
        root = np.sqrt(n)
        B = A * root
        system = np.block([[np.eye(m) - np.outer(root, root) / n.sum(), B.T],
                           [B, np.zeros((k, k))]])
        z = np.linalg.solve(system, np.r_[-root * mu, np.zeros(k)])[:m]
        if np.max(np.abs(z)) < 1e-10:
            return n, energy(n)
        shrink = np.max(-z / root)
        step = min(1.0, 0.9 / shrink) if shrink > 0 else 1.0
        old = energy(n)
        while energy(n + step * root * z) > old + 1e-12 * (1 + abs(old)):
            step /= 2
            assert step > 1e-12
        n = n + step * root * z
    raise RuntimeError("Gibbs minimization did not converge")


NAMES = list(MAIN)
INDEX = {name: i for i, name in enumerate(NAMES)}


def log_activity(T, P, n):
    """ln a_Si from the reaction Si + 2 HCl = SiCl2 + H2."""
    _, g = unpack(MAIN, T)
    mu = g + np.log(P * torr / bar) + np.log(n / n.sum())
    return mu[INDEX["SiCl2"]] - 2 * mu[INDEX["HCl"]] + mu[INDEX["H2"]]


def amounts(q, ratio):
    return np.array([2 * q * ratio, 2 * q, 2.0])


# Threshold, monotonic activity and the two-gas identity, in varied conditions.
worst_threshold = 0.0
for T, P, q in [(1400, 760, 0.05), (1300, 76, 0.02), (1500, 760, 0.5)]:
    _, r_eq = contact_gas(T, P, q)
    n, _ = minimize_gibbs(T, P, amounts(q, 0.2), solid=True)
    atoms, _ = unpack(MAIN, T)
    r_direct = (atoms[0] @ n) / (atoms[1] @ n)
    worst_threshold = max(worst_threshold, abs(r_direct / r_eq - 1))

    def activity_at(ratio):
        return log_activity(T, P, minimize_gibbs(T, P, amounts(q, ratio))[0])

    r_cross = brentq(activity_at, 0.5 * r_eq, 1.5 * r_eq, xtol=1e-10)
    assert abs(r_cross / r_eq - 1) < 1e-6
    ratios = np.linspace(0.04, 0.6, 9)
    gases = [minimize_gibbs(T, P, amounts(q, x))[0] for x in ratios]
    logs = np.array([log_activity(T, P, n) for n in gases])
    assert np.all(np.diff(logs) > 0)
    assert np.all((logs > 0) == (ratios > r_eq))
    for j in range(len(ratios) - 1):
        n1, n2 = gases[j], gases[j + 1]
        left = (logs[j + 1] - logs[j]) * 2 * q * (ratios[j + 1] - ratios[j])
        right = (n2 - n1) @ np.log((n2 / n2.sum()) / (n1 / n1.sum()))
        assert left > 0 and abs(left - right) < 1e-7
    # The silicon potential is the slope of the minimum Gibbs energy.
    base, d = amounts(q, 0.25), np.array([1e-5, 0, 0])
    slope = (minimize_gibbs(T, P, base + d)[1]
             - minimize_gibbs(T, P, base - d)[1]) / 2e-5
    assert abs(slope - activity_at(0.25)) < 1e-4
assert worst_threshold < 1e-6

# Worked example.
T, P, q = 1400.0, 760.0, 0.05
p_eq, r_eq = contact_gas(T, P, q)
print(f"T = {T:.0f} K, P = {P:.0f} Torr, Cl/H = {q:.3f}")
print("Gas: rough enthalpy kJ/mol, entropy J/(mol K); contact p in Torr")
for name, p in zip(NAMES, p_eq):
    print(f"  {name:8s} {MAIN[name][3]:5d} {MAIN[name][4]:5d}"
          f"  p = {p * bar / torr:.3e} Torr")
print(f"Threshold r_eq = Si/Cl = {r_eq:.4f}")
print(f"Largest relative gap to Gibbs minimum = {worst_threshold:.1e}")

# label: (feed molecules per Si besides H2, Cl per Si, H per Si)
FEEDS = {"SiCl4": (1, 4, 0), "SiHCl3": (1, 3, 1),
         "SiH2Cl2": (1, 2, 2), "SiCl4+4HCl": (5, 8, 4)}
print("Feeds at this Cl/H (negative deposit = etching):")
for name, (molecules, chlorine, hydrogen) in FEEDS.items():
    h2 = (chlorine / q - hydrogen) / 2
    fraction = 1 / (molecules + h2)
    r_feed = 1 / chlorine
    elements = amounts(q, r_feed)
    n, _ = minimize_gibbs(T, P, elements, solid=True)
    direct = 1 - (unpack(MAIN, T)[0][0] @ n) / elements[0]
    predicted = 1 - r_eq / r_feed
    assert abs(direct - predicted) < 1e-6
    gas, _ = minimize_gibbs(T, P, elements)
    activity = np.exp(log_activity(T, P, gas))
    assert (activity > 1) == (direct > 0)
    print(f"  {name:10s} silane {100 * fraction:.3f} mol%, Si/Cl {r_feed:.4f},"
          f" a_Si {activity:.3f}, deposit {100 * direct:.1f} % of Si")

print("r_eq with one condition changed:")
for temperature in (1300, 1500):
    print(f"  T = {temperature} K: {contact_gas(temperature, P, q)[1]:.4f}")
print(f"  P = 76 Torr: {contact_gas(T, 76, q)[1]:.4f}")
for other in (0.01, 0.2, 1.0):
    print(f"  Cl/H = {other:.2f}: {contact_gas(T, P, other)[1]:.4f}")


def tetrachloride_margin(log_q):
    return contact_gas(T, P, np.exp(log_q))[1] - 0.25


grid = np.linspace(np.log(0.02), np.log(20), 25)
signs = np.sign([tetrachloride_margin(x) for x in grid])
assert signs[0] < 0 < signs[-1] and np.count_nonzero(np.diff(signs)) == 1
q_cross = np.exp(brentq(tetrachloride_margin, grid[0], grid[-1]))
x_cross = q_cross / (2 + q_cross)
print(f"SiCl4 in H2 turns to etching at {100 * x_cross:.2f} mol% SiCl4,"
      f" Cl/H = {q_cross:.4f}")

# A concentrated feed: full equilibrium against frozen formation of other gases.
x_rich = 0.30
q_rich = 4 * x_rich / (2 * (1 - x_rich))
elements = amounts(q_rich, 0.25)
few = {name: MAIN[name] for name in ("H2", "HCl", "SiCl4")}
deposits = []
for table in (MAIN, few):
    n, _ = minimize_gibbs(T, P, elements, table, solid=True)
    deposits.append(1 - (unpack(table, T)[0][0] @ n) / elements[0])
assert deposits[0] < 0 < deposits[1]
print(f"{100 * x_rich:.0f} mol% SiCl4 in H2, Cl/H = {q_rich:.4f}:")
print(f"  all gases allowed: deposit {100 * deposits[0]:.2f} % of Si")
print(f"  only SiCl4, H2, HCl: deposit {100 * deposits[1]:.2f} % of Si")

# Size of neglected effects in the worked example.
enlarged = {**MAIN, **MINOR}
p_all, r_all = contact_gas(T, P, q, enlarged)
vapour = p_all[list(enlarged).index("Si")] * bar / torr
assert vapour < P and abs(r_all / r_eq - 1) < 0.02
shifts = {}
for name in NAMES:
    if name in ("H2", "Cl2"):
        continue
    changed = dict(MAIN)
    a, c, h, enthalpy, entropy = MAIN[name]
    changed[name] = (a, c, h, enthalpy + 5, entropy)
    shifts[name] = contact_gas(T, P, q, changed)[1] - r_eq
spread = np.sqrt(sum(x**2 for x in shifts.values()))
largest = max(shifts, key=lambda name: abs(shifts[name]))
virial = 300e-6  # m3/mol, rough allowance for a chlorosilane
imperfection = virial * P * torr / (R * T)
weight = np.ones(len(NAMES))
weight[INDEX["HCl"]] = 2.0  # rough diffusivity relative to the silicon gases
r_film = contact_gas(T, P, q, weight=weight)[1]
print("Neglected effects at the main conditions:")
print(f"  radicals and Si vapour change r_eq by {100 * (r_all / r_eq - 1):.3f} %")
print(f"  Si atom vapour pressure = {vapour:.2e} Torr")
print(f"  each enthalpy raised by 5 kJ/mol in turn: combined r_eq shift {spread:.4f}")
print(f"  largest: {largest} raised by 5 kJ/mol shifts r_eq {shifts[largest]:+.4f}")
print(f"  gas imperfection, B = {virial * 1e6:.0f} cm3/mol:"
      f" B P/(R T) = {100 * imperfection:.2f} %")
print(f"  HCl diffusing {weight[INDEX['HCl']]:.0f} times faster:"
      f" film threshold Si/Cl = {r_film:.4f}")
print("PASS")
```

Running it gives:

```
T = 1400 K, P = 760 Torr, Cl/H = 0.050
Gas: rough enthalpy kJ/mol, entropy J/(mol K); contact p in Torr
  H2           0     0  p = 7.084e+02 Torr
  Cl2          0     0  p = 4.996e-08 Torr
  HCl        -95     5  p = 3.802e+01 Torr
  SiCl4     -660  -130  p = 2.271e+00 Torr
  SiHCl3    -500  -110  p = 3.214e+00 Torr
  SiH2Cl2   -325   -95  p = 6.874e-01 Torr
  SiH3Cl    -150   -90  p = 4.416e-02 Torr
  SiH4        25   -95  p = 8.521e-04 Torr
  SiCl2     -170    35  p = 7.403e+00 Torr
Threshold r_eq = Si/Cl = 0.1867
Largest relative gap to Gibbs minimum = 3.2e-13
Feeds at this Cl/H (negative deposit = etching):
  SiCl4      silane 2.439 mol%, Si/Cl 0.2500, a_Si 2.678, deposit 25.3 % of Si
  SiHCl3     silane 3.279 mol%, Si/Cl 0.3333, a_Si 10.231, deposit 44.0 % of Si
  SiH2Cl2    silane 5.000 mol%, Si/Cl 0.5000, a_Si 756.233, deposit 62.7 % of Si
  SiCl4+4HCl silane 1.205 mol%, Si/Cl 0.1250, a_Si 0.356, deposit -49.3 % of Si
r_eq with one condition changed:
  T = 1300 K: 0.2035
  T = 1500 K: 0.1835
  P = 76 Torr: 0.1696
  Cl/H = 0.01: 0.0690
  Cl/H = 0.20: 0.2554
  Cl/H = 1.00: 0.2758
SiCl4 in H2 turns to etching at 7.72 mol% SiCl4, Cl/H = 0.1673
30 mol% SiCl4 in H2, Cl/H = 0.8571:
  all gases allowed: deposit -10.13 % of Si
  only SiCl4, H2, HCl: deposit 10.68 % of Si
Neglected effects at the main conditions:
  radicals and Si vapour change r_eq by 0.019 %
  Si atom vapour pressure = 7.02e-07 Torr
  each enthalpy raised by 5 kJ/mol in turn: combined r_eq shift 0.0554
  largest: HCl raised by 5 kJ/mol shifts r_eq +0.0521
  gas imperfection, B = 300 cm3/mol: B P/(R T) = 0.26 %
  HCl diffusing 2 times faster: film threshold Si/Cl = 0.0922
PASS
```
